# Why inelastic forward scattering can lower the electronic Lorenz ratio

**Question.** A collision that barely turns an electron hardly disturbs an electric current. Why can the same collision strongly reduce the heat current, and so lower $L=\kappa_e/(\sigma T)$, if it also changes the electron's energy?

## The mechanism

Measure the electron energy from the chemical potential $\mu$ in thermal units, $x=(E-\mu)/k_BT$. An electron with velocity $v$ contributes $-ev$ to the charge current and $(E-\mu)v=k_BT\,xv$ to the heat current. The first contribution depends on direction and speed. The second also depends on whether the electron lies above or below $\mu$.

Suppose that an electron at $x=1.3$ emits a phonon of energy $2.6\,k_BT$ and continues almost straight ahead. In a degenerate gas its speed changes little, so its charge current survives. It ends at $x=-1.3$, however, and its contribution to the heat current has changed sign. The charge current is relaxed by turning electrons; the heat current is relaxed by turning them or by changing their energy relative to the Fermi level.

A small angle is not sufficient. If the energy is unchanged, $x$ is unchanged, and turning is the one way left to relax either current. What matters is how large the energy exchange is compared with the angle.

## From the Boltzmann equation to the Lorenz ratio

Take one isotropic, parabolic, two-dimensional subband, $E=\hbar^2k^2/2m$, with phonons in equilibrium at temperature $T$. The driving forces are weak and point along the $x$ axis of the plane. Write the distribution as

$$f=f_0+f_0(1-f_0)\Phi(\mathbf k),$$

with $f_0=1/(e^x+1)$. If $W$ is the transition rate between two states, the net flow from $\mathbf k$ to $\mathbf k'$ is $Wf(1-f')-W'f'(1-f)$, where a prime marks the second state or the reverse rate. In equilibrium the two terms are equal by detailed balance:

$$P=Wf_0(1-f_0')=W'f_0'(1-f_0).$$

To first order in $\Phi$ the net flow is therefore

$$P\{[(1-f_0)\Phi-f_0'\Phi']-[(1-f_0')\Phi'-f_0\Phi]\}=P(\Phi-\Phi').$$

Let $F$ be the electrochemical force on an electron. Since $-\partial f_0/\partial E=f_0(1-f_0)/k_BT$, the steady Boltzmann equation is

$$\sum_{\mathbf k'}P(\Phi-\Phi')=\frac{v_xf_0(1-f_0)}{k_BT}\left[F+x(-k_B\nabla T)\right].$$

The two drives differ by the factor $x$. Set $X_0=1$ for charge and $X_1=x$ for heat, and let $a_i(E)$ solve

$$\sum_{\mathbf k'}P(k_xa_i-k_x'a_i')=f_0(1-f_0)k_xX_i.$$

Because $v_x=\hbar k_x/m$,

$$\Phi=\frac{\hbar k_x}{mk_BT}\left[a_0F+a_1(-k_B\nabla T)\right].$$

Define $M_{ij}=\sum f_0(1-f_0)k_x^2X_ia_j$ per unit area, spin included. Summing $v_x$ and $k_BT\,xv_x$ over the disturbed distribution gives the particle and heat currents

$$j_n=\frac{\hbar^2}{m^2k_BT}\left[M_{00}F+M_{01}(-k_B\nabla T)\right],$$

$$j_Q=\frac{\hbar^2}{m^2}\left[M_{10}F+M_{11}(-k_B\nabla T)\right].$$

The conductivity is $\sigma=e^2\hbar^2M_{00}/(m^2k_BT)$. The thermal conductivity is defined at $j_n=0$, for which $F=-(M_{01}/M_{00})(-k_B\nabla T)$. The symmetry of $P$ gives $M_{10}=M_{01}$, and hence

$$L=\left(\frac{k_B}{e}\right)^2\left[\frac{M_{11}}{M_{00}}-\left(\frac{M_{01}}{M_{00}}\right)^2\right].$$

This is the electronic ratio; heat carried by the lattice is excluded.

For elastic scattering with a constant momentum-relaxation rate $\Gamma_{el}$, $a_i=X_i/\Gamma_{el}$. In the degenerate limit $k_x^2$ averages to $k_F^2/2$, and the thermal integrals are

$$\int f_0(1-f_0)\,dx=1,\qquad \int x^2f_0(1-f_0)\,dx=\frac{\pi^2}{3}.$$

The integral linear in $x$ vanishes by symmetry. The result is the Sommerfeld value $L_0=(\pi^2/3)(k_B/e)^2$.

## What one collision does to each current

Multiply the collision sum by a trial function $\phi(\mathbf k)$ and sum over $\mathbf k$. Exchanging the names of the two states and averaging the two expressions gives the dissipation

$$D[\phi]=\frac12\sum_{\mathbf k,\mathbf k'}P(\phi-\phi')^2.$$

Use $\phi_i=k_xX_i$, the solution for constant elastic scattering apart from a factor. With the norm $N_i=\sum f_0(1-f_0)k_x^2X_i^2$, the relaxation rate is $\Gamma_i=D[\phi_i]/N_i$. The Cauchy–Schwarz inequality for the positive, symmetric collision operator gives

$$M_{ii}\ge N_i/\Gamma_i.$$

Taking the right-hand sides as estimates gives $L/L_0\approx\Gamma_0/\Gamma_1$ in the degenerate limit. Each diagonal coefficient is bounded, but their ratio is not.

Now define $\mathbf q=\mathbf k-\mathbf k'$, $\bar{\mathbf k}=(\mathbf k+\mathbf k')/2$, $\bar X=(X+X')/2$ and $\delta=X-X'$. Expanding the right-hand side confirms the identity

$$\mathbf kX-\mathbf k'X'=\bar X\mathbf q+\delta\,\bar{\mathbf k}.$$

By isotropy, the square of the $x$ component averages to half the square of this vector, a factor that cancels against the norm. For charge, $\bar X=1$ and $\delta=0$, so the loss is $q^2$. For heat it is

$$\bar x^2q^2+2\bar x\delta\,\mathbf q\cdot\bar{\mathbf k}+\delta^2\bar k^2.$$

The last term is the mechanism in algebraic form. It survives when $q$ is small, because $\bar k$ is then close to $k_F$.

For a phonon of energy $\hbar\omega$, let $\Delta=\hbar\omega/k_BT$, so that $\delta^2=\Delta^2$. Since $\mathbf q\cdot\bar{\mathbf k}=(k^2-k'^2)/2=mk_BT\delta/\hbar^2$, the middle term equals $\bar x\Delta^2k_F^2(k_BT/E_F)$. It is linear in $\bar x$ and averages to zero at leading order. The last term needs

$$\bar k^2=\frac{k^2+k'^2}{2}-\frac{q^2}{4}\simeq k_F^2-\frac{q^2}{4}.$$

The remaining average is that of $\bar x^2$. Absorption from $x$ to $x+\Delta$ has the weight

$$f_0(x)[1-f_0(x+\Delta)]=\frac{f_0(x)-f_0(x+\Delta)}{1-e^{-\Delta}},$$

as follows from $1-f_0(x+\Delta)=e^{x+\Delta}f_0(x+\Delta)$. The numerator is $\int_0^\Delta h(x+s)\,ds$ with $h=-df_0/dx$. Thus $x=y-s$, where $y$ has distribution $h$ and variance $\pi^2/3$, while $s$ is uniform between 0 and $\Delta$ and has variance $\Delta^2/12$. The midpoint $\bar x=x+\Delta/2$ has zero mean, and

$$\langle\bar x^2\rangle=\frac{\pi^2}{3}+\frac{\Delta^2}{12}.$$

Emission is the reverse process and has the same weight. The mean heat loss is therefore

$$\left(\frac{\pi^2}{3}+\frac{\Delta^2}{12}\right)q^2+\Delta^2\left(k_F^2-\frac{q^2}{4}\right)=\frac{\pi^2}{3}q^2+\Delta^2\left(k_F^2-\frac{q^2}{6}\right).$$

Divide by $\pi^2/3$, the ratio of the two norms. If $\Gamma_{in}$ is the inelastic contribution to momentum relaxation, heat relaxation has the additional rate

$$\Gamma_x=\frac{3\Delta^2}{\pi^2}\Gamma_{in}\left(\frac{k_F^2}{\langle q^2\rangle}-\frac16\right),$$

where $\langle q^2\rangle$ is the mean over inelastic collisions. With an elastic background,

$$\boxed{\frac{L}{L_0}\approx\frac{\Gamma_{el}+\Gamma_{in}}{\Gamma_{el}+\Gamma_{in}+\Gamma_x}}$$

When $\Gamma_{in}$ and $\Gamma_x$ are both much smaller than $\Gamma_{el}$, this gives the correct first-order change in the degenerate limit. The elastic solution is $\phi_i/\Gamma_{el}$, so first-order perturbation theory changes $M_{ii}$ by $-D_{in}[\phi_i]/\Gamma_{el}^2$, the same dissipation as above. A test used $E_F=2$ eV at 150 K and an elastic rate $10^4$ times $\Gamma_{in}$. The computed reduction of $L$ divided by the predicted one was 0.998.

## How small the angle must be

For a small angle $\theta$ with $q\simeq k_F\theta$, $\Gamma_x/\Gamma_{in}\simeq(3/\pi^2)(\Delta/\theta)^2$. The heat current relaxes much faster when the energy exchange, in units of $k_BT$, is large compared with the angle in radians. At fixed angle, $\Delta\to0$ restores $L_0$.

Large angles weaken the effect. Isotropic scattering has $\langle q^2\rangle=2k_F^2$ and a bracket of $1/3$. Backscattering has $q=2k_F$ and a bracket of $1/12$.

The growth at small angles has a limit, because a change of energy requires a change of wavevector. In the degenerate gas $|k-k'|\simeq k_F\hbar\omega/2E_F$, so $k_F^2/q^2$ cannot exceed about $(2E_F/\hbar\omega)^2$. Hence $\Gamma_x/\Gamma_{in}$ is at most about $(12/\pi^2)(E_F/k_BT)^2$.

Acoustic phonons show why angle and energy must be considered together. For phonons travelling in the plane with sound velocity $s$, $\hbar\omega=\hbar sq$, and the factor $q^2$ cancels:

$$\frac{\Gamma_x}{\Gamma_{in}}=\frac{3}{\pi^2}\left[\left(\frac{\hbar sk_F}{k_BT}\right)^2-\frac{\langle\Delta^2\rangle}{6}\right],$$

where the average is weighted by momentum loss. At $k_BT\gg\hbar sk_F$ even the forward collisions leave $L$ near $L_0$, because their energy exchange shrinks with their angle. At $k_BT\ll\hbar sk_F$ the phonons that matter have $\Delta$ of a few and $q\ll k_F$, so $\langle\Delta^2\rangle$ levels off while the first term keeps growing, and heat relaxes much faster than charge.

## Polar phonons in a quantum well

Consider a long InGaAs channel at 150 K, with an electron mass of $0.043\,m_0$, sheet density $2.0\times10^{12}$ cm$^{-2}$, well width 10 nm and phonon energy 0.034 eV. An energy-independent elastic background alone would give a mobility of 50,000 cm²/Vs.

The Fröhlich interaction with polar optical phonons has, for three-dimensional wavevector $Q$ and volume $V$, the squared matrix element $C/(VQ^2)$, where

$$C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

The high-frequency and static dielectric constants are 11.6 and 13.9. All of the coupling is assigned to one bulk mode; the alloy also has a weaker InAs-like mode near 0.029 eV, and giving it a fifth of the coupling would raise the unscreened $L/L_0$ at 150 K by about 0.01. For the subband wavefunction $\chi(z)$ of an infinite well, summing over the phonon wavevector across the well replaces $1/(VQ^2)$ by $H(q)/(2qA)$, where $A$ is the area of the well and

$$H(q)=\iint\chi^2(z)\chi^2(z')e^{-q|z-z'|}\,dz\,dz'.$$

The golden rule and the two-dimensional density of final states give the angular rate $K(q)=mCH(q)/(2\hbar^3q)$. Its angular mean is multiplied by the phonon number $N=1/(e^\Delta-1)$ for absorption and by $N+1$ for emission. The factor $1/q$ and the decrease of $H$ with $q$ favour forward scattering.

To obtain $\Gamma_{in}$, integrate the absorption weight over $x$, which gives $\Delta/(1-e^{-\Delta})$, and multiply by $N$. Each absorption and its reverse emission form one pair in the dissipation, so

$$\Gamma_{in}=\frac{\langle Kq^2\rangle_\theta}{k_F^2}\frac{\Delta}{(e^\Delta-1)(1-e^{-\Delta})}=\frac{\langle Kq^2\rangle_\theta}{k_F^2}\frac{\Delta}{4\sinh^2(\Delta/2)}.$$

Here the average is over angle, and $\langle q^2\rangle=\langle Kq^2\rangle_\theta/\langle K\rangle_\theta$.

The computed inputs are $\Delta=2.63$, $k_F^2/\langle q^2\rangle=1.487$, $\Gamma_{el}=0.818$ ps$^{-1}$ and $\Gamma_{in}=0.654$ ps$^{-1}$. Therefore

$$\Gamma_x=\frac{3(2.63)^2}{\pi^2}(0.654)(1.487-0.167)\simeq1.82\ \mathrm{ps}^{-1},$$

$$\frac{L}{L_0}\approx\frac{0.818+0.654}{0.818+0.654+1.82}\simeq0.45.$$

The mean scattering cosine is 0.67, corresponding to 48°. This is forward-biased scattering, not scattering through very small angles. The large energy exchange makes it effective.

The trial functions can be replaced by a full solution of the model. Let $E_\pm=E\pm\hbar\omega$, and let $R_0$ and $R_1$ be the angular averages of $K$ and $K\cos\theta$ for the transition concerned. Dividing the Boltzmann equation by $f_0(1-f_0)k_x$ gives

$$\Gamma_{el}a(E)+\sum_{\pm}n_\pm\frac{1-f_0(E_\pm)}{1-f_0(E)}\left[R_0a(E)-R_1\sqrt{\frac{E_\pm}{E}}\,a(E_\pm)\right]=X(E),$$

with $n_+=N$ and $n_-=N+1$; the lower term is absent if $E_-<0$. Energies separated by $\hbar\omega$ form a ladder of linear equations.

Without screening by the channel electrons, its solution gives $L/L_0=0.43$ and a mobility of 28,200 cm²/Vs. The sheet conductance is 9.04 mS, so the sheet electronic thermal conductance is

$$L\sigma T=(1.059\times10^{-8})(9.04\times10^{-3})(150)\ \mathrm{W/K}\simeq14.4\ \mathrm{nW/K}.$$

Using $L_0$ with the same conductance would give 33 nW/K.

## Separating angle from energy exchange

The following controls hold temperature, density, background and total mobility fixed. Replacing the phonons by elastic scattering with the same form of angular coupling gives $L/L_0=0.95$. The remaining 5% reduction arises without energy exchange, at finite degeneracy.

Restoring the phonon energy but fixing the scattering angle gives 0.93 at 180°, 0.74 at 90°, 0.40 at 45° and 0.07 at 15°. At smaller angles the coupling must be stronger to keep the mobility fixed. More energy-changing collisions then occur for the same loss of charge current, and these remove the heat current.

Temperature changes both the energy exchange and the number of phonons. At 40, 77, 150 and 300 K the full solution gives $L/L_0=0.95$, 0.56, 0.43 and 0.61. On cooling, $\Gamma_x$ eventually falls roughly as $\Delta^3e^{-\Delta}$, and the elastic background takes over. On warming from 150 to 300 K, $\Delta$ halves and each collision exchanges less energy relative to $k_BT$.

The short formula gives 0.93, 0.48, 0.45 and 0.67 at these temperatures. Relative to the full solution it is 13% low at 77 K and 9% high at 300 K. It reproduces the trend but does not replace the ladder when $\Gamma_{in}$ or $\Gamma_x$ is comparable with $\Gamma_{el}$, or when degeneracy is modest.

## What a real channel changes

The density, width and mass are rough values for the quantum well of an InGaAs high-electron-mobility transistor. The model's 300 K mobility, 15,200 cm²/Vs, is somewhat above the rough $10^4$ cm²/Vs of such wells. The calculated transport mean free path at 150 K is about 0.66 µm, longer than the gate of a short transistor. The local conductivities used here therefore describe a channel many micrometres long, not transport under such a gate. The field must also be well below about 200 V/cm, at which an electron gains $k_BT$ over one mean free path.

Screening is a large correction. Static screening by the channel electrons weakens small-$q$ scattering and raises $L/L_0$ from 0.43 to 0.67. For most of the scattering angles here the phonon frequency is well below $qv_F$, where $v_F$ is the Fermi velocity, and a degenerate two-dimensional gas then responds almost statically. This fails at the smallest angles, which carry much of the coupling: more than half of the unscreened collisions have $\omega>qv_F/3$. The shift of the phonon frequency by the electrons is also left out, so 0.67 is an estimate, not a final value or a bound.

Electron–electron scattering acts in the other direction. In a parabolic band, normal collisions conserve total wavevector, so the charge trial function has no loss, whereas the heat trial function generally does. Their rate scale, $(k_BT)^2/\hbar E_F$, is 2.3 ps$^{-1}$, larger than the total momentum-relaxation rate of 1.47 ps$^{-1}$. If, for illustration, all of it were added to heat relaxation, the short formula would give $1.47/(3.29+2.28)\simeq0.26$. The true prefactor has not been calculated.

The phonons are also held in equilibrium. If electrons reabsorb them before they decay, the phonons return momentum and energy to the electrons, which changes both the mobility and $L$. This effect is not estimated here.

Among the remaining omissions, the acoustic-phonon rate scale is 0.12 ps$^{-1}$, and the second subband of a parabolic well with a 0.5 eV barrier holds about 0.3% as many electrons as the first at 150 K and about 3.5% at 300 K. Its edge lies within about $k_BT$ of $E_F+\hbar\omega$ at 150 K, so phonon absorption can reach it; including it raises the unscreened $L/L_0$ by about 0.02 at 150 K and 0.045 at 300 K. Nonparabolicity raises the mass at the Fermi energy by roughly a third once the confinement energy is counted (a quarter without it), which alters the rates and weakens the proportionality between velocity and wavevector. It also narrows the subband spacing, which raises the second-subband population further.

The value 0.43 thus belongs to the unscreened model without electron–electron collisions. A quantitative prediction for a real well needs both effects treated dynamically, and must let the phonons depart from equilibrium. The program contains the parameters behind these estimates.

## Calculated quantities

```
effective mass: 0.043 m0
phonon energy: 0.034 eV
dielectric constants, high-frequency/static: 11.6, 13.9
well width: 10.0 nm
sheet density: 2.00e+12 cm^-2
background mobility: 50000 cm2/Vs
main temperature: 150 K
Fermi energy at zero temperature: 0.1113 eV
chemical potential: 0.1113 eV
thermal energy: 0.01293 eV
Fermi wavevector: 0.3545 nm^-1
phonon energy / kT: 2.630
mean scattering cosine: 0.672
angle of that mean cosine: 47.8 deg
kF^2/<q^2>: 1.487
elastic rate: 0.8181 ps^-1
inelastic momentum rate, estimate: 0.6542 ps^-1
extra heat rate, estimate: 1.8170 ps^-1
L/L0, analytic estimate: 0.4476
L/L0, full solution: 0.4336
L0: 2.4430e-08 V^2/K^2
L, full solution: 1.0592e-08 V^2/K^2
mobility, full solution: 28206 cm2/Vs
sheet conductance: 9.038 mS
sheet electronic thermal conductance: 14.360 nW/K
full/one-function charge coefficient: 1.0125
full/one-function heat coefficient: 1.0282
weak-coupling charge test, numeric/formula: 0.99987
weak-coupling Lorenz test, numeric/formula: 0.99830
L/L0, elastic control at same mobility: 0.9503
L/L0, inelastic at 180 deg, same mobility: 0.9261
L/L0, inelastic at 90 deg, same mobility: 0.7428
L/L0, inelastic at 45 deg, same mobility: 0.3985
L/L0, inelastic at 15 deg, same mobility: 0.0688
T=40 K: mobility 49913 cm2/Vs, L/L0 full 0.9531, estimate 0.9322
T=77 K: mobility 45323 cm2/Vs, L/L0 full 0.5584, estimate 0.4848
T=150 K: mobility 28206 cm2/Vs, L/L0 full 0.4336, estimate 0.4476
T=300 K: mobility 15224 cm2/Vs, L/L0 full 0.6132, estimate 0.6712
static-screening wavevector: 0.1401 nm^-1
L/L0 with static screening: 0.6673
mobility with static screening: 31845 cm2/Vs
nonparabolic mass rise at Fermi energy: 26.7 percent
second-subband spacing, 0.5 eV barrier: 0.1568 eV
second/first subband population scale: 3.41e-03
acoustic-phonon rate scale: 0.1172 ps^-1
electron-electron rate scale: 2.280 ps^-1
transport mean free path: 658.1 nm
field giving kT per mean free path: 196.4 V/cm
```
